\section*{How Large Must a Coherent Strained Island Be to Form?}

\section*{Question}

A crystalline film grows on a substrate with a slightly different lattice constant. Its first few layers stay flat and take up the substrate's in-plane spacing; they form the wetting layer. In Stranski--Krastanov growth, further material gathers into islands that are still coherent, that is, free of dislocations. An island has more surface than a flat film but can relax sideways. At what size does the elastic gain repay the surface cost, and how does that size change with surface energy, stiffness and misfit?

\section*{The two energies and their balance}

The island is compared with the same volume of material spread flat over a very wide wetting layer. Let $\varepsilon$ be the in-plane elastic strain of the flat film, $E$ Young's modulus and $\nu$ Poisson's ratio. The film is strained equally along $x$ and $y$, and its free surface makes the normal stress zero. Isotropic linear elasticity then gives
\begin{equation}
\varepsilon=\frac{\sigma_0-\nu\sigma_0}{E}
\quad\Rightarrow\quad
\sigma_0=M\varepsilon,\qquad M=\frac{E}{1-\nu},
\end{equation}
where $M$ is the biaxial modulus. Two in-plane directions contribute to the stored energy per volume:
\begin{equation}
w=\tfrac12\sigma_0\varepsilon+\tfrac12\sigma_0\varepsilon=M\varepsilon^2 .
\end{equation}
The sign of $\varepsilon$ drops out, so compressed and stretched films behave alike in this model.

An island of linear size $L$ adds surface energy of order $\gamma L^2$, with $\gamma$ the surface energy per area, and releases elastic energy of order $M\varepsilon^2L^3$. Setting the two equal gives
\begin{equation}
\gamma L^2\sim M\varepsilon^2L^3
\quad\Rightarrow\quad
L\sim\ell\equiv\frac{\gamma}{M\varepsilon^2}.
\label{eq:ell}
\end{equation}

The powers of $L$ hold for any fixed shape on a thick substrate with the same elastic constants as the film, provided the surface energy does not depend on film thickness. If the constants differ, the thickness of the wetting layer brings in a second length. If the shape is enlarged by a factor $s$, the displacement field enlarged by the same factor has the same strains at corresponding points. It still satisfies the equations of linear elasticity, which contain no length of their own. The energy density is unchanged while the volume grows as $s^3$; the area grows as $s^2$. Hence
\begin{equation}
\Delta E=c_1\gamma L^2-c_2M\varepsilon^2L^3,\qquad
L_0=\frac{c_1}{c_2}\,\ell ,
\label{eq:general}
\end{equation}
where $c_1$ depends on shape and $c_2$ on shape and $\nu$. A positive threshold requires $c_1>0$. The scaling says nothing about the size of $c_1/c_2$, which needs a definite shape.

\section*{The prefactor for a gentle mound}

Take $h(r)=H\mathrm e^{-r^2/2b^2}$ with a small aspect ratio $\alpha=H/b$. Film and substrate have equal elastic constants, and $\gamma$ is the same on the mound and the wetting layer.

\subsection*{Surface cost}

A surface of slope $|\nabla h|$ has area $\sqrt{1+|\nabla h|^2}\simeq1+\frac12|\nabla h|^2$ per unit base area. Since $|\nabla h|=rh/b^2$, the added energy is
\begin{equation}
\frac{\gamma}{2}\int|\nabla h|^2\,d^2x
=\frac{\gamma}{2}\,\frac{2\pi H^2}{b^4}\int_0^\infty r^3\mathrm e^{-r^2/b^2}dr
=\frac{\gamma}{2}\,\frac{2\pi H^2}{b^4}\,\frac{b^4}{2}
=\frac{\pi}{2}\gamma H^2 .
\label{eq:surface}
\end{equation}

\subsection*{What drives the relaxation}

Suppose first that the mound keeps the flat-film stress $\sigma_0$. Its outward normal is $\mathbf n\simeq(-\partial_xh,-\partial_yh,1)$, so an outside agent must apply the traction $-\sigma_0\nabla h$ to hold it. Removing this traction is equivalent to adding
\begin{equation}
\mathbf t=\sigma_0\nabla h .
\end{equation}
To leading order in slope, $\mathbf t$ acts tangentially on a flat half-space and produces a surface displacement $\mathbf u$. Let the holding traction fall in proportion to $1-s$ while the displacement grows as $s\mathbf u$. The agent does the work
\begin{equation}
-\int_0^1(1-s)\,ds\int\mathbf t\cdot\mathbf u\,d^2x
=-\frac12\int\mathbf t\cdot\mathbf u\,d^2x ,
\end{equation}
so the released energy is $R=\frac12\int\mathbf t\cdot\mathbf u\,d^2x$.

\subsection*{Response of the half-space}

Let the solid fill $z<0$ and carry the surface traction $t_x=\tau\cos kx$. Equilibrium requires $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$. Try fields that decay with depth:
\begin{equation}
u_x=(A+Bkz)\mathrm e^{kz}\cos kx,\qquad
u_z=(C+Bkz)\mathrm e^{kz}\sin kx .
\end{equation}
The terms linear in $z$ cancel in the divergence, leaving
\begin{align}
\nabla\cdot\mathbf u&=k(C-A+B)\mathrm e^{kz}\sin kx,\\
\nabla^2u_x&=2Bk^2\mathrm e^{kz}\cos kx,\qquad
\nabla^2u_z=2Bk^2\mathrm e^{kz}\sin kx .
\end{align}
Both components of the equilibrium equation give the same condition,
\begin{equation}
2(1-2\nu)B+C-A+B=0
\quad\Rightarrow\quad C=A-(3-4\nu)B .
\end{equation}
The normal stress is proportional to $(1-\nu)\partial_zu_z+\nu\partial_xu_x$ and must vanish at $z=0$:
\begin{align}
(1-\nu)(C+B)&=\nu A,\\
(1-\nu)\left[A-2(1-2\nu)B\right]&=\nu A,\\
(1-2\nu)A&=2(1-\nu)(1-2\nu)B .
\end{align}
Thus $A=2(1-\nu)B$ and $C=-(1-2\nu)B$. With shear modulus $\mu=E/[2(1+\nu)]$, the surface shear stress is
\begin{equation}
\mu(\partial_zu_x+\partial_xu_z)=\mu k(A+B+C)\cos kx=2\mu kB\cos kx .
\end{equation}
Equating this to $\tau\cos kx$ gives $B=\tau/(2\mu k)$, and therefore
\begin{equation}
u_x(z=0)=\frac{(1-\nu)\tau}{\mu k}\cos kx
=\frac{2(1-\nu^2)}{Ek}\,\tau\cos kx .
\label{eq:response}
\end{equation}
The factor $1/k$ means that broad loads displace the surface more than narrow ones of equal strength.

\subsection*{Energy released by the mound}

Write $h(\mathbf x)=\int h_{\mathbf q}\mathrm e^{i\mathbf q\cdot\mathbf x}d^2q/(2\pi)^2$. Each traction component is $\mathbf t_{\mathbf q}=i\sigma_0\mathbf q h_{\mathbf q}$, parallel to $\mathbf q$, so Eq.~\eqref{eq:response} applies to it with $k=q$. Parseval's theorem gives
\begin{align}
R&=\frac12\int\frac{d^2q}{(2\pi)^2}\,\frac{2(1-\nu^2)}{Eq}\,
\sigma_0^2q^2|h_{\mathbf q}|^2\\
&=(1+\nu)M\varepsilon^2\int\frac{d^2q}{(2\pi)^2}\,q|h_{\mathbf q}|^2 ,
\label{eq:release}
\end{align}
because $\sigma_0^2(1-\nu^2)/E=M^2\varepsilon^2(1-\nu)(1+\nu)/E=(1+\nu)M\varepsilon^2$. For the Gaussian, $h_{\mathbf q}=2\pi b^2H\mathrm e^{-q^2b^2/2}$, and
\begin{align}
\int\frac{d^2q}{(2\pi)^2}\,q|h_{\mathbf q}|^2
&=2\pi b^4H^2\int_0^\infty q^2\mathrm e^{-q^2b^2}dq\\
&=2\pi b^4H^2\,\frac{\sqrt\pi}{4b^3}
=\frac{\pi^{3/2}}{2}\,bH^2 .
\end{align}
Subtracting the release from the cost in Eq.~\eqref{eq:surface} and putting $H=\alpha b$,
\begin{equation}
\Delta E=\frac{\pi\alpha^2}{2}
\left[\gamma b^2-\sqrt\pi(1+\nu)M\varepsilon^2b^3\right].
\label{eq:net}
\end{equation}
The bracket vanishes at
\begin{equation}
b_0=\frac{\ell}{\sqrt\pi(1+\nu)} .
\label{eq:b0}
\end{equation}
The full width at half maximum is $2\sqrt{2\ln2}\,b$, so the break-even width is
\begin{equation}
w_0=\frac{2\sqrt{2\ln2}}{\sqrt\pi(1+\nu)}\,\ell\simeq\frac{1.33}{1+\nu}\,\ell .
\label{eq:w0}
\end{equation}
The aspect ratio has cancelled because cost and gain are both quadratic in height. This holds to leading order in slope and for uniform $\gamma$.

The elastic gain is also only part of the stored energy. The mound's volume is $V=2\pi b^2H=2\pi\alpha b^3$, so
\begin{equation}
\frac{R}{M\varepsilon^2V}
=\frac{\frac12\pi^{3/2}(1+\nu)\alpha^2b^3}{2\pi\alpha b^3}
=\frac{\sqrt\pi}{4}(1+\nu)\alpha .
\label{eq:fraction}
\end{equation}
A shallow island relaxes little, but it also adds little surface.

\subsection*{A second shape: a ripple}

For $h=a\cos kx$, averaging $\frac12\gamma(\partial_xh)^2$ gives a cost $\gamma a^2k^2/4$ per area. The traction amplitude is $\sigma_0ak$, and averaging $\frac12t_xu_x$ gives
\begin{equation}
\frac12\cdot\frac12\,\sigma_0^2a^2k^2\,\frac{2(1-\nu^2)}{Ek}
=\frac12(1+\nu)M\varepsilon^2a^2k .
\end{equation}
Equality with the cost requires $k=2(1+\nu)/\ell$. The width of a crest at half its height above the trough is half a wavelength,
\begin{equation}
\frac{\lambda}{2}=\frac{\pi}{k}=\frac{\pi}{2(1+\nu)}\,\ell\simeq\frac{1.57}{1+\nu}\,\ell .
\end{equation}
Two quite different gentle shapes thus have the same scaling and similar prefactors.

\section*{A threshold, not a final size}

At fixed $\alpha$, Eq.~\eqref{eq:net} is proportional to $b^2-b^3/b_0$. Its derivative $2b-3b^2/b_0$ vanishes at $b=2b_0/3$, where the energy is highest:
\begin{equation}
\Delta E_{\max}=\frac{\pi\alpha^2\gamma}{2}
\left(\frac49-\frac{8}{27}\right)b_0^2
=\frac{2\pi}{27}\alpha^2\gamma b_0^2 .
\label{eq:barrier}
\end{equation}
A fixed-shape island must pass this maximum before growth lowers its energy. The barrier scales as $\alpha^2\gamma^3/(M\varepsilon^2)^2$ and belongs to that path. If the slope is free, a mound wider than $b_0$ can rise from zero height with its energy falling from the start. With uniform $\gamma$, a finite barrier in this model therefore needs something that fixes the slope, such as facets. It also means that the model's flat layer is unstable at any thickness, so the model does not explain why a wetting layer stays flat. In a real wetting layer $\gamma$ depends on thickness. Its curvature $\gamma''$ adds $\gamma''a^2/4$ to the cost of a ripple, and no small ripple lowers the energy once $\gamma\gamma''>(1+\nu)^2(M\varepsilon^2)^2$. A barrier then exists without facets.

Dividing Eq.~\eqref{eq:net} by $V$ gives
\begin{equation}
\frac{\Delta E}{V}=\frac{\alpha}{4}
\left[\frac{\gamma}{b}-\sqrt\pi(1+\nu)M\varepsilon^2\right],
\end{equation}
which falls steadily as $b$ increases. At fixed total volume and shape, merging islands leaves the elastic release unchanged and saves surface energy. The model therefore favours coarsening and has no equilibrium island size. While $c_1>0$, a constant positive energy per length of edge does not change this: it adds a term proportional to $1/b^2$ to the energy per volume, which also falls as islands grow. A preferred final size requires further physics. Limited atomic transport is one example; another is an island surface energy low enough to make $c_1<0$, for then the $1/b$ and $1/b^2$ terms have opposite signs and the energy per volume has a minimum at a finite size.

\section*{How large is it?}

Consider rough parameters in the regime of strongly intermixed CdSe islands on ZnSe: $\gamma=0.50\,\mathrm{J/m^2}$, $M=60\,\mathrm{GPa}$, $\nu=0.35$, $|\varepsilon|=0.030$ and $\alpha=0.30$. The film stress is $60\times0.030=1.80\,\mathrm{GPa}$, and the stored energy is $60\,\mathrm{GPa}\times(0.030)^2=54\,\mathrm{MJ/m^3}$. Then
\begin{align}
\ell&=\frac{0.50\,\mathrm{J/m^2}}{5.4\times10^7\,\mathrm{J/m^3}}
=9.26\,\mathrm{nm},\\
b_0&=\frac{9.26\,\mathrm{nm}}{1.772\times1.35}=3.87\,\mathrm{nm},\qquad
w_0=9.1\,\mathrm{nm}.
\end{align}
For this $\nu$, the width is $0.98\,\ell$. The height is $0.30\times3.87=1.16\,\mathrm{nm}$, or four monolayers for a lattice constant of $0.58\,\mathrm{nm}$. A continuum description is usable here, though coarse.

Equation~\eqref{eq:fraction} gives a released fraction of $0.18$. The barrier from Eq.~\eqref{eq:barrier} is $0.98\,\mathrm{eV}$, about 19 times the thermal energy $0.052\,\mathrm{eV}$ at $600\,\mathrm K$. Thermal energy is thus small beside the barrier on this path, but a nucleation rate would also need attempt rates and the supply of atoms.

The elastic result was tested with axisymmetric finite elements that follow the actual mound surface and use neither the flat-surface traction nor Eq.~\eqref{eq:response}. At the predicted $b_0$, released energy divided by surface cost should be one. It was $0.993$ for the parameters above with $\alpha=0.02$, and $0.996$ when the misfit was $0.07$ and $\alpha=0.01$. A third set, with $\gamma=1.2\,\mathrm{J/m^2}$, $M=150\,\mathrm{GPa}$, $\nu=0.20$, $|\varepsilon|=0.02$ and $\alpha=0.02$, gave $0.995$. In linear elasticity this ratio depends only on $\nu$ and $\alpha$, so the three sets test the prefactor; the scaling with $\ell$ rests on the argument given earlier.

\section*{What moves the number}

\textbf{Finite slope.} At $\alpha=0.30$, the finite-element release is $0.907$ of its small-slope value, while the surface cost is $0.994$ of its own. The break-even size rises by a factor $0.994/0.907=1.10$, to a width of about $10\,\mathrm{nm}$. Beyond leading order, then, the aspect ratio does matter. The released fraction falls to $0.16$. The barrier scales as the cube of the cost factor over the square of the release factor, so it rises by $0.994^3/0.907^2=1.19$, to about $1.2\,\mathrm{eV}$.

\textbf{Composition.} Unmixed CdSe on ZnSe has a misfit of roughly $0.07$. With the other parameters fixed, the width falls by a factor $(0.07/0.03)^2=5.4$, to $1.7\,\mathrm{nm}$. The height would be $0.21\,\mathrm{nm}$, less than one monolayer, so the continuum model has failed there. That value shows the strength of the scaling and does not predict an island.

\textbf{Unequal surface energies.} Let the island's surface energy exceed that of the wetting layer by a fraction $\delta$, over a footprint taken as a circle of radius $2b$. The extra cost is $4\pi\delta\gamma b^2$, compared with $\frac12\pi\alpha^2\gamma b^2$ from slope. The break-even size is multiplied by
\begin{equation}
1+\frac{8\delta}{\alpha^2}=1+\frac{8\times0.01}{0.09}=1.89
\end{equation}
for a difference of one per cent, which gives a width near $17\,\mathrm{nm}$. The footprint is a choice: a radius of $b$ would give a factor of $1.22$, and $3b$ a factor of $3.00$. In this balance a lower island surface energy reduces the threshold, and for $\delta\le-\alpha^2/8$ there is no positive threshold at all. That holds only if the wetting layer's own surface energy is independent of its thickness. If the difference arises because $\gamma$ falls with thickness, spreading the material flat gains $|d\gamma/dh|$ per volume, and this opposes the island. An excess of one per cent of $\gamma$ decaying over one monolayer gives $0.005\,\mathrm{J/m^2}/0.29\,\mathrm{nm}=17\,\mathrm{MJ/m^3}$, more than the $0.18\times54\approx10\,\mathrm{MJ/m^3}$ released at $\alpha=0.30$. The scaling with $\ell$ survives at fixed $\delta$ and $\alpha$ while $c_1>0$, but the prefactor of a shallow island is very sensitive to small surface-energy differences.

\textbf{Surface stress.} A surface stress $\tau_s$ of rough size $1\,\mathrm{N/m}$ changes the surface energy of a flat strained film by $2\tau_s\varepsilon$, since two directions contribute. The mound's surface is also tilted and relaxed. Tilt brings in the film's normal strain, $-2\nu\varepsilon/(1-\nu)$, and the half-space solution gives $\nabla u_z=-(1-2\nu)(1+\nu)\varepsilon\nabla h/(1-\nu)$. The in-plane displacement drops out because its divergence integrates to zero, and the extra area cancels the reduced in-plane strain along the slope. To second order in slope, the summed surface strain integrated over the mound therefore differs from its flat value by
\begin{equation}
\int\left[-\frac{2\nu\varepsilon}{1-\nu}|\nabla h|^2+\nabla h\cdot\nabla u_z\right]d^2x
=-(1+2\nu)\varepsilon\int|\nabla h|^2\,d^2x .
\end{equation}
Comparison with Eq.~\eqref{eq:surface} shows that $\gamma$ is replaced by $\gamma-2(1+2\nu)\tau_s\varepsilon$, where $\gamma$ now belongs to the unstrained surface. Here $\tau_s|\varepsilon|/\gamma$ is 6\%, so to first order in $\tau_s$ the threshold moves by about 20\%; a smaller term in $\tau_s^2$, which lowers the threshold for either sign, is left out. For positive $\tau_s$ it rises in a compressed film and falls in a stretched one.

\textbf{Dislocations.} A rough flat-film criterion equates the misfit work gained by a $60^\circ$ dislocation with its line energy. With Burgers vector length $d$, half of it effective in relieving misfit, and the usual logarithmic estimate of the line energy taken as an input,
\begin{equation}
M|\varepsilon|h_c\frac d2
=\frac{\mu d^2(1-\nu/4)}{4\pi(1-\nu)}
\left[\ln\frac{h_c}{d}+1\right].
\end{equation}
For $d=0.41\,\mathrm{nm}$ this gives $h_c=1.8\,\mathrm{nm}$, above the break-even height. At $\alpha=0.30$ the island alone reaches that height when its width is about $14\,\mathrm{nm}$. The strained wetting layer beneath it also counts towards the thickness: two monolayers, $0.58\,\mathrm{nm}$, lower this width to about $10\,\mathrm{nm}$, close to the break-even width. These widths use the full flat-film stress, which the island does not carry: to first order in slope, Eq.~\eqref{eq:response} lowers the in-plane strain at the apex by the fraction $\sqrt{\pi/2}\,(1+\nu)\alpha\approx0.5$. Less misfit work is then gained near the island's axis, and the critical width there is larger. Since $h_c$ is also only a few Burgers lengths, this criterion shows that the two sizes are of the same order but does not fix the width of the coherent window.

\section*{Reading the estimate beside real islands}

CdSe-based islands on ZnSe have lateral sizes of roughly ten nanometres, the same order as this threshold. That agreement is weak evidence, since the chosen misfit assumes strong intermixing and growth can carry islands past the threshold. Of the corrections sized here, composition and unequal surface energies matter most: the first changes the width by a factor of five between the two misfits considered, the second by nearly two for one per cent. Elastic anisotropy and the difference in stiffness between film and substrate have been left out and not sized. The thickness dependence of the wetting layer's surface energy is also outside Eq.~\eqref{eq:b0}, and for a shallow island it can outweigh the elastic gain.

For small changes of the parameters at fixed shape and $\nu$,
\begin{equation}
\frac{\delta L_0}{L_0}=\frac{\delta\gamma}{\gamma}
-\frac{\delta M}{M}-2\,\frac{\delta\varepsilon}{\varepsilon}.
\end{equation}
Misfit therefore has twice the leverage of either other parameter. Halving it quadruples the threshold, provided that $\gamma$, $M$, $\nu$ and the shape stay fixed and the island remains coherent. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
surface energy (input): 0.50 J/m^2
biaxial modulus (input): 60 GPa
Poisson ratio (input): 0.35
misfit strain (input): 0.030
aspect ratio H/b (input): 0.30
growth temperature (input): 600 K
lattice constant (input): 0.58 nm
film stress: 1.80 GPa
film energy density: 54.0 MJ/m^3
length gamma/(M eps^2): 9.26 nm
break-even b0: 3.87 nm
break-even full width at half maximum: 9.11 nm
that width / gamma/(M eps^2): 0.984
break-even height: 1.16 nm
height in monolayers: 4.0
break-even volume: 109 nm^3
b at energy maximum: 2.58 nm
energy barrier: 0.98 eV
thermal energy kT: 0.0517 eV
barrier / kT: 18.9
released fraction, small-slope formula: 0.179
finite-element release / surface cost, set 1: 0.9928
finite-element release / surface cost, set 2: 0.9956
finite-element release / surface cost, set 3: 0.9948
one island / two islands: energy difference -0.0305 eV (H/b = 0.02)
finite slope: area cost / small-slope value: 0.994
finite slope: release / small-slope value: 0.907
finite slope: factor on break-even size: 1.096
finite slope: corrected full width: 9.99 nm
unmixed film misfit (input): 0.070
unmixed film full width: 1.67 nm
unmixed film height: 0.21 nm
island surface energy excess (input): 1 %
factor on size from that excess: 1.89
surface stress (input): 1.0 N/m
surface-energy shift from stress: 6 %
Burgers vector length: 0.41 nm
rough critical thickness for dislocations: 1.84 nm
full width where height reaches it: 14.4 nm
\end{verbatim}
